# The Lorentzian noise spectrum of one trap with unequal capture and emission times: verification in Python

```python
# Result under test: a two-state trap with exponential dwell times gives
#   S(f) = 4 dI^2 / ((tc+te) * ((1/tc+1/te)^2 + (2 pi f)^2))   (one-sided, f > 0)
# tc: mean empty time (capture), te: mean filled time (emission),
# dI: drop of drain current when the trap is filled.
# p: filled probability, t0: relaxation time, fc: corner frequency.
# Device parameters are rough typical values for a SiO2/HfO2 gate stack.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

q, kB, eps0 = const.e, const.k, const.epsilon_0
nm = 1e-9


def lorentzian(f, step, tc, te):
    return 4 * step**2 / ((tc + te) * ((1/tc + 1/te)**2 + (2*np.pi*f)**2))


def stationary(G):
    """Stationary probabilities; G[i, j] is the rate from state i to j."""
    n = len(G)
    A = np.vstack([G.T / np.abs(G).max(), np.ones(n)])
    return np.linalg.lstsq(A, np.append(np.zeros(n), 1.0), rcond=None)[0]


def chain_spectrum(f, G, signal):
    """One-sided spectrum of any Markov chain, from its generator."""
    prob = stationary(G)
    x = signal - prob @ signal
    y = np.linalg.solve(2j*np.pi*f*np.eye(len(G)) - G, x.astype(complex))
    return 4 * np.real(np.sum(prob * x * y))


# ---------------- device and trap ----------------
T = 300.0
kT = kB * T
W, L = 80*nm, 40*nm
t_il, t_hk, x_trap = 0.8*nm, 2.0*nm, 0.3*nm
k_il, k_hk = 3.9, 20.0
mobility = 150e-4
V_over, V_ds = 0.30, 0.05
tc, te = 20e-3, 5e-3

C_ox = 1 / (t_il/(k_il*eps0) + t_hk/(k_hk*eps0))
eot = k_il * eps0 / C_ox
d_gate = t_hk - x_trap
dVth = q * d_gate / (k_hk * eps0 * W * L)
lever = C_ox * (t_il/(k_il*eps0) + x_trap/(k_hk*eps0))

# Layered Poisson equation by finite volumes; channel is node 0 at zero volts.
h = 0.1*nm
n_il, n_hk = round(t_il/h), round(t_hk/h)
n_trap = n_il + round(x_trap/h)
eps_cell = eps0 * np.array([k_il]*n_il + [k_hk]*n_hk)
n_nodes = len(eps_cell) + 1


def potential(gate_voltage, trap_sheet):
    A = np.eye(n_nodes)
    b = np.zeros(n_nodes)
    b[-1] = gate_voltage
    for i in range(1, n_nodes - 1):
        left, right = eps_cell[i-1]/eps0, eps_cell[i]/eps0
        A[i, i-1:i+2] = [left, -(left + right), right]
    b[n_trap] = -trap_sheet * h / eps0
    return np.linalg.solve(A, b)


phi = potential(0.0, -q/(W*L))
channel_charge = -eps_cell[0] * (phi[1] - phi[0]) / h
assert abs(channel_charge / C_ox / dVth - 1) < 1e-8
assert abs(potential(1.0, 0.0)[n_trap] - lever) < 1e-8


def drain_current(overdrive):
    return quad(lambda v: mobility*C_ox*W/L*(overdrive - v), 0, V_ds)[0]


I_d = drain_current(V_over)
g_m = mobility * C_ox * W / L * V_ds
dI = g_m * dVth
assert abs((I_d - drain_current(V_over - dVth)) / dI - 1) < 1e-6

# ---------------- two-state spectrum ----------------
p = te / (tc + te)
t0 = 1 / (1/tc + 1/te)
fc = 1 / (2*np.pi*t0)
variance = dI**2 * p * (1 - p)
S0 = lorentzian(0.0, dI, tc, te)
G2 = np.array([[-1/tc, 1/tc], [1/te, -1/te]])
filled = np.array([0.0, 1.0])

# Covariance from the matrix exponential, then its cosine transform.
prob2 = stationary(G2)
assert abs(prob2[1] - p) < 1e-10
dt = 0.01 * t0
lags = dt * np.arange(4001)
stepper, prop = expm(G2*dt), np.eye(2)
return_prob = np.empty(len(lags))
for i in range(len(lags)):
    return_prob[i] = prop[1, 1]
    prop = prop @ stepper
assert np.allclose(return_prob, p + (1-p)*np.exp(-lags/t0), atol=1e-9)
cov = prob2[1]*return_prob - prob2[1]**2
assert np.allclose(cov, p*(1-p)*np.exp(-lags/t0), atol=1e-9)
for f in fc * np.array([0.0, 0.3, 1.0, 3.0, 10.0]):
    transform = 4 * simpson(cov*np.cos(2*np.pi*f*lags), x=lags)
    assert abs(transform / lorentzian(f, 1.0, tc, te) - 1) < 1e-5

# Area, corner, and exchange of the two times.
area = fc * quad(lambda u: lorentzian(u*fc, 1.0, tc, te), 0, np.inf)[0]
assert abs(area / (prob2[0]*prob2[1]) - 1) < 1e-6
peak = minimize_scalar(
    lambda u: -np.exp(u)*chain_spectrum(np.exp(u), G2, filled),
    bounds=(np.log(fc/50), np.log(fc*50)), method="bounded",
    options={"xatol": 1e-7})
assert abs(np.exp(peak.x)/fc - 1) < 1e-3
assert abs(chain_spectrum(fc, G2, filled)
           / lorentzian(0.0, 1.0, tc, te) - 0.5) < 1e-8
G_swap = np.array([[-1/te, 1/te], [1/tc, -1/tc]])
for f in (0.2*fc, 5*fc):
    assert abs(chain_spectrum(f, G_swap, filled)
               / chain_spectrum(f, G2, filled) - 1) < 1e-8

# Random records built only from exponential dwell times. The Fourier
# integral of each record is exact; f*T_rec is whole, so the mean drops out.
rng = np.random.default_rng(20)
T_rec, n_cycles, n_batch, batches = 2.0, 140, 2000, 10
f_mc = np.array([10.0, 40.0, 120.0, 400.0])
S_mc, occupied = np.zeros(len(f_mc)), 0.0
for _ in range(batches):
    dwell = np.empty((n_batch, 2*n_cycles))
    dwell[:, 0::2] = rng.exponential(te, (n_batch, n_cycles))
    dwell[:, 1::2] = rng.exponential(tc, (n_batch, n_cycles))
    dwell[:, 0] *= rng.random(n_batch) < p    # stationary starting state
    edges = np.hstack([np.zeros((n_batch, 1)), np.cumsum(dwell, axis=1)])
    assert edges[:, -1].min() > T_rec
    edges = np.minimum(edges, T_rec)
    on, off = edges[:, 0:-1:2], edges[:, 1::2]
    occupied += np.mean(np.sum(off - on, axis=1)) / T_rec / batches
    for j, f in enumerate(f_mc):
        w = 2*np.pi*f
        ft = np.sum(np.exp(-1j*w*on) - np.exp(-1j*w*off), axis=1)/(1j*w)
        S_mc[j] += 2/T_rec * np.mean(np.abs(ft)**2) / batches
# Statistical error is about 0.7 percent for 20000 records.
assert np.all(np.abs(S_mc/lorentzian(f_mc, 1.0, tc, te) - 1) < 0.04)
assert abs(occupied - p) < 1.5e-3

# ---------------- trap level with two spin states ----------------
E_trap = kT * np.log(2*tc/te)             # trap level minus Fermi level
k_em = 1/te
k_cap = k_em * np.exp(-E_trap/kT)         # rate into each spin state
G_spin = np.array([[-2*k_cap, k_cap, k_cap],
                   [k_em, -k_em, 0], [k_em, 0, -k_em]])
for f in (0.1*fc, fc, 10*fc):
    spin_S = chain_spectrum(f, G_spin, np.array([0.0, 1.0, 1.0]))
    assert abs(spin_S/lorentzian(f, 1.0, tc, te) - 1) < 1e-8

# ---------------- sizes of neglected effects ----------------
# Capture in two equal steps with the same mean time: not a Lorentzian.
G_two = np.array([[-2/tc, 2/tc, 0], [0, -2/tc, 2/tc], [1/te, 0, -1/te]])
two_step = [chain_spectrum(u*fc, G_two, np.array([0.0, 0.0, 1.0]))
            / lorentzian(u*fc, 1.0, tc, te) for u in (1e-3, 1.0, 100.0)]
assert two_step[0] < 0.9 and abs(two_step[2] - 1) < 0.01

# Mean 1/f background of other traps, equal current steps assumed.
N_t = 1e18 * 1e6 / q                      # per m^3 per joule
decay = 0.1*nm
trap_number = N_t * kT * decay * W * L
energy = np.linspace(-40, 40, 4001)       # in units of kT
occ = 1 / (1 + np.exp(energy))
log_t = np.linspace(-25, 25, 5001)
times = np.exp(log_t) / (2*np.pi*fc)
kernel = 4*times/(1 + (2*np.pi*fc*times)**2)
summed = trap_number*simpson(occ*(1-occ), x=energy)*simpson(kernel, x=log_t)
assert abs(summed / (trap_number/fc) - 1) < 1e-5
background = dI**2 * trap_number / fc
background_ratio = background / lorentzian(fc, dI, tc, te)

# Temperature of use: fixed trap level and emission barrier.
T_hot, barrier = 358.15, 0.5*q
inv_diff = (1/T_hot - 1/T) / kB
te_hot = te * np.exp(barrier*inv_diff)
tc_hot = tc * np.exp((barrier + E_trap)*inv_diff)
fc_hot = (1/tc_hot + 1/te_hot) / (2*np.pi)
weight = 2*np.exp(-E_trap/(kB*T_hot))
assert abs(te_hot/(tc_hot+te_hot) - weight/(1+weight)) < 1e-10

drift = 0.010
ratio_drift = tc/te * np.exp(-q*lever*drift/kT)
S_thermal = 4*kT*I_d/V_ds
f_thermal = fc * np.sqrt(S0/S_thermal - 1)
assert abs(lorentzian(f_thermal, dI, tc, te)/S_thermal - 1) < 1e-8
leak_density = 1.0                        # A/cm^2
I_leak = leak_density * 1e4 * W * L
S_shot = 2*q*I_leak
field_il = C_ox*V_over/(k_il*eps0)
amp_factor = 3.0

# ---------------- output ----------------
print(f"Temperature: {T:.0f} K; kT = {kT/q*1e3:.2f} meV")
print(f"Channel width, length: {W/nm:.0f}, {L/nm:.0f} nm")
print(f"SiO2, HfO2 thickness: {t_il/nm:.1f}, {t_hk/nm:.1f} nm")
print(f"Relative permittivity SiO2, HfO2: {k_il:.1f}, {k_hk:.1f}")
print(f"Trap depth inside HfO2: {x_trap/nm:.1f} nm")
print(f"Trap distance to gate: {d_gate/nm:.1f} nm")
print(f"Equivalent oxide thickness: {eot/nm:.3f} nm")
print(f"Stack capacitance: {C_ox*100:.3f} uF/cm2")
print(f"Mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"Gate overdrive, drain bias: {V_over:.2f}, {V_ds:.2f} V")
print(f"Drain current: {I_d*1e6:.2f} uA")
print(f"Transconductance: {g_m*1e6:.2f} uS")
print(f"Threshold step: {dVth*1e3:.4f} mV")
print(f"Current step dI: {dI*1e9:.2f} nA")
print(f"Relative current step: {dI/I_d*100:.3f} percent")
print(f"Capture time, emission time: {tc*1e3:.1f}, {te*1e3:.1f} ms")
print(f"Filled probability p: {p:.3f}")
print(f"Relaxation time t0: {t0*1e3:.3f} ms")
print(f"Corner frequency fc: {fc:.2f} Hz")
print(f"Plateau S(0+): {S0:.4e} A2/Hz = {S0*1e18:.4f} nA2/Hz")
print(f"S(fc): {lorentzian(fc, dI, tc, te):.4e} A2/Hz")
print(f"Variance: {variance:.4e} A2")
print(f"RMS current noise: {np.sqrt(variance)*1e9:.3f} nA")
print(f"Random records: {n_batch*batches} of {T_rec:.1f} s each")
print(f"Filled fraction in records: {occupied:.4f}")
for f, s in zip(f_mc, S_mc):
    print(f"S at {f:.0f} Hz, formula | records: "
          f"{lorentzian(f, dI, tc, te):.3e} | {s*dI**2:.3e} A2/Hz")
print(f"Trap level above Fermi level: {E_trap/q*1e3:.1f} meV")
print(f"Spin part of that energy, kT ln 2: {kT*np.log(2)/q*1e3:.1f} meV")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"Amplitude factor {amp_factor:.0f}: S grows {amp_factor**2:.0f} times")
print(f"Two-step capture / Lorentzian, f << fc: {two_step[0]:.3f}")
print(f"Two-step capture / Lorentzian, f = fc: {two_step[1]:.3f}")
print(f"Two-step capture / Lorentzian, f = 100 fc: {two_step[2]:.4f}")
print(f"Other traps, density: {N_t*q/1e6:.0e} per cm3 eV")
print(f"Other traps, tunnel decay length: {decay/nm:.1f} nm")
print(f"Mean 1/f background / S at fc: {background_ratio:.3f}")
print(f"Emission barrier: {barrier/q:.2f} eV; hot T: {T_hot:.2f} K")
print(f"Hot capture, emission time: {tc_hot*1e3:.3f}, {te_hot*1e3:.3f} ms")
print(f"Hot corner frequency: {fc_hot:.0f} Hz ({fc_hot/fc:.1f} times fc)")
print(f"Trap lever arm: {lever:.3f}")
print(f"tc/te before, after +{drift*1e3:.0f} mV gate drift: "
      f"{tc/te:.2f}, {ratio_drift:.2f}")
print(f"Channel thermal noise: {S_thermal:.2e} A2/Hz")
print(f"Trap noise meets thermal noise at: {f_thermal/1e3:.1f} kHz")
print(f"Gate leakage at {leak_density:.0f} A/cm2: {I_leak*1e12:.1f} pA")
print(f"Leakage shot noise: {S_shot:.2e} A2/Hz")
print(f"SiO2 field from inversion charge: {field_il/1e8:.2f} MV/cm")
print("ALL CHECKS PASSED")
```

It prints:

```
Temperature: 300 K; kT = 25.85 meV
Channel width, length: 80, 40 nm
SiO2, HfO2 thickness: 0.8, 2.0 nm
Relative permittivity SiO2, HfO2: 3.9, 20.0
Trap depth inside HfO2: 0.3 nm
Trap distance to gate: 1.7 nm
Equivalent oxide thickness: 1.190 nm
Stack capacitance: 2.902 uF/cm2
Mobility: 150 cm2/Vs
Gate overdrive, drain bias: 0.30, 0.05 V
Drain current: 11.97 uA
Transconductance: 43.53 uS
Threshold step: 0.4807 mV
Current step dI: 20.92 nA
Relative current step: 0.175 percent
Capture time, emission time: 20.0, 5.0 ms
Filled probability p: 0.200
Relaxation time t0: 4.000 ms
Corner frequency fc: 39.79 Hz
Plateau S(0+): 1.1205e-18 A2/Hz = 1.1205 nA2/Hz
S(fc): 5.6026e-19 A2/Hz
Variance: 7.0032e-17 A2
RMS current noise: 8.369 nA
Random records: 20000 of 2.0 s each
Filled fraction in records: 0.1999
S at 10 Hz, formula | records: 1.054e-18 | 1.047e-18 A2/Hz
S at 40 Hz, formula | records: 5.573e-19 | 5.561e-19 A2/Hz
S at 120 Hz, formula | records: 1.110e-19 | 1.117e-19 A2/Hz
S at 400 Hz, formula | records: 1.098e-20 | 1.095e-20 A2/Hz
Trap level above Fermi level: 53.8 meV
Spin part of that energy, kT ln 2: 17.9 meV
NEGLECTED EFFECTS (rough inputs)
Amplitude factor 3: S grows 9 times
Two-step capture / Lorentzian, f << fc: 0.750
Two-step capture / Lorentzian, f = fc: 1.138
Two-step capture / Lorentzian, f = 100 fc: 1.0001
Other traps, density: 1e+18 per cm3 eV
Other traps, tunnel decay length: 0.1 nm
Mean 1/f background / S at fc: 0.162
Emission barrier: 0.50 eV; hot T: 358.15 K
Hot capture, emission time: 0.617, 0.216 ms
Hot corner frequency: 993 Hz (25.0 times fc)
Trap lever arm: 0.721
tc/te before, after +10 mV gate drift: 4.00, 3.03
Channel thermal noise: 3.97e-24 A2/Hz
Trap noise meets thermal noise at: 21.1 kHz
Gate leakage at 1 A/cm2: 32.0 pA
Leakage shot noise: 1.03e-29 A2/Hz
SiO2 field from inversion charge: 2.52 MV/cm
ALL CHECKS PASSED
```
